**K-edge error of semilocal TDDFT and its correction by short-range exact exchange**

For a closed-shell singlet $1s\to np$ excitation ($i\to a$) in the Tamm–Dancoff approximation, the semilocal energy collapses to $\varepsilon_a-\varepsilon_i$, and $\varepsilon_i$ lies above Hartree–Fock by $\Delta\approx\delta Z$ with $\delta=5/8-(27/64)(6/\pi^2)^{1/3}$ hartree; exact exchange on $\operatorname{erfc}(\mu r)/r$ restores all but about $\mu/\sqrt\pi$. Here $Z$ and $\zeta$ are the 1s and 2p Slater exponents, $c$ is the exact-exchange fraction (0.75), $\mu$ is the range parameter (1 Å$^{-1}$), and $c^*$ is the short-range fraction that reaches a spin-purified nonrelativistic $\Delta$UHF reference. The program asserts the closed forms for $(ii|ii)$, $(ia|ia)$, $(ii|aa)$, the LDA exchange-kernel bound, the short-range LDA factor and the long-range expansions against quadrature, and the exchange potentials, the $4/3$ bound and linearity in $Z$ for Slater, B88 and PBE exchange by finite differences and scaling. For Be it compares its own core blocks with PySCF response for LDA and CIS, and for Mg it tests core-valence separation against the full matrix and linearity in $c$. For Be, Mg and Ca it asserts that the coupling is below 5% of $\Delta$, that $\Delta$ is within 15% of $\delta(Z-5/16)$, that LDA and PBE errors grow with $Z$, and that short-range exchange removes most of the error while moving the valence gap less than half as much as global exchange; the hydrogenic short-range shift is tested for Mg and Ca. The output shows LDA errors of $-12.5$, $-53.8$ and $-110.9$ eV, short-range hybrid errors of $-0.9$, $+2.9$ and $-5.3$ eV, long-range shifts of 1–3 eV, $c^*=0.81$, 0.71 and 0.79, and X2C lowerings of the 1s level of 0.015, 2.3 and 20 eV.

## Check in Python

```python
# Result under test (atomic units; closed shell, singlet TDA, i = 1s, a = valence p):
#  * semilocal TDDFT: omega ~ eps_a - eps_i, since (ia|ia), (ia|f|ia) ~ zeta^5/Z^4;
#  * eps_i lies above Hartree-Fock by Delta ~ delta*Z, delta = 5/8-(27/64)(6/pi^2)^(1/3);
#  * exact exchange on erfc(mu r)/r (SR) restores Delta - ~mu/sqrt(pi); on erf(mu r)/r (LR)
#    it shifts the edge only by order mu.
# Z: 1s exponent, zeta: 2p exponent, csr/clr: SR/LR exact-exchange fractions,
# F(a): SR-LDA exchange factor, a = mu/(2 kF). Reference: spin-purified Delta-UHF.
import numpy as np, sympy as sp
from math import factorial, pi, sqrt
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import erf, erfc, spherical_jn
from scipy.constants import physical_constants as pc, alpha
from pyscf import gto, scf, dft, tdscf, ao2mo, lib
from pyscf.dft import libxc
lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
EV = pc['Hartree energy in eV'][0]
A0 = pc['Bohr radius'][0]*1e10
MU, C = 1.0*A0, 0.75
CX = -0.75*(3/pi)**(1/3)

a_ = sp.symbols('a', positive=True)
F_ = 1-sp.Rational(8, 3)*a_*(sp.sqrt(sp.pi)*sp.erf(1/(2*a_))
     + (2*a_-4*a_**3)*sp.exp(-1/(4*a_**2))-3*a_+4*a_**3)
Ffun = sp.lambdify(a_, [F_, a_*sp.diff(F_, a_), a_**2*sp.diff(F_, a_, 2)], ['scipy', 'numpy'])

def atten(a):                      # F, a F', a^2 F''; series in 1/(2a) at large a
    out = np.array(Ffun(np.minimum(a, 1.5)))
    x2 = 1/(4*np.maximum(a, 1.5)**2)
    ser = np.zeros_like(out)
    for m in range(1, 11):
        cm = -4/3*(-1)**m*(2/(factorial(m)*(2*m+1))-1/factorial(m+1)-0.5/factorial(m+2))
        ser += np.outer([1, -2*m, 2*m*(2*m+1)], cm*x2**m)
    return np.where(a > 1.5, ser, out)

def lda_x(rho, mu=None):           # energy density, potential, kernel (full or SR)
    rho = np.maximum(rho, 1e-200)
    if mu is None:
        F, F1, F2 = 1., 0., 0.
    else:
        F, F1, F2 = atten(mu/(2*(3*pi**2*rho)**(1/3)))
    return (CX*rho**(4/3)*F, CX*rho**(1/3)*(4*F-F1)/3, CX*rho**(-2/3)*(4*F-4*F1+F2)/9)

for a in (0.05, 0.4, 1.2, 3.0):    # F from the uniform-gas exchange hole
    ref = 4*quad(lambda y: spherical_jn(1, y)**2/y*erfc(2*a*y), 1e-12, 3/a, limit=500)[0]
    assert abs(atten(np.array([a]))[0, 0]/ref-1) < 1e-6
r0, h = np.array([1e-5, 1e-3, 0.1, 30.]), 1e-4
for k in (0, 1):
    fd = (lda_x(r0*(1+h), MU)[k]-lda_x(r0*(1-h), MU)[k])/(2*h*r0)
    assert np.allclose(fd, lda_x(r0, MU)[k+1], rtol=1e-6, atol=0)

xg, wg = np.polynomial.legendre.leggauss(300)
def radial(R):
    r = R*(xg+1)/2
    return r, 4*pi*r*r*wg*R/2
n1s = lambda Z, r: Z**3/pi*np.exp(-2*Z*r)
delta = 5/8-27/64*(6/pi**2)**(1/3)

def delta_lr(Z):                   # (ii|ii)_LR and <v_x^LR> of a 1s^2 shell by quadrature
    r, w = radial(20/Z); n = n1s(Z, r)
    G = lambda u: u*erf(MU*u)+np.exp(-(MU*u)**2)/(MU*sqrt(pi))
    op = (G(r[:, None]+r)-G(r[:, None]-r))/(2*r[:, None]*r)
    return (w*n)@op@(w*n), (w*n)@(lda_x(2*n)[1]-lda_x(2*n, MU)[1])

print(f"mu = {MU/A0:.2f} 1/angstrom (mu*a0 = {MU:.5f}), c = {C}, hartree = {EV:.4f} eV")
Jii = 2/pi*quad(lambda k: (16/(4+k*k)**2)**2, 0, np.inf)[0]
assert abs(Jii-5/8) < 1e-9
print(f"1s^2 model: (ii|ii)/Z = {Jii*EV:.3f} eV, delta = {delta:.5f} hartree = {delta*EV:.3f} eV per Z")
for xc in ('SLATER,', 'B88,', 'PBE,'):
    vals = []
    for Z in (4., 20.):
        r, w = radial(20/Z); n = 2*n1s(Z, r)
        inp = n if xc == 'SLATER,' else np.array([n, 0*n, 0*n, -2*Z*n])
        En = lambda l: w@(l*n*libxc.eval_xc(xc, l*inp, 0, deriv=1)[0])
        vx = libxc.eval_xc(xc, inp, 0, deriv=1)[1]
        v = w@(n*vx[0])/2 + (0 if xc == 'SLATER,' else w@((2*Z*n)**2*vx[1]))
        assert abs((En(1+h)-En(1-h))/(4*h)/v-1) < 1e-6
        assert abs(v) <= 4/3*abs(En(1.))/2*(1+1e-9)
        vals.append((En(1.)/2/Z, v/Z))
    assert np.allclose(vals[0], vals[1], rtol=1e-6)
    if xc == 'SLATER,':
        assert abs(Jii+vals[0][1]-delta) < 1e-8
    print(f"{xc[:-1]:7s} Ex/2Z = {vals[0][0]*EV:.3f}, <vx>/Z = {vals[0][1]*EV:.3f},"
          f" deficit/Z = {(Jii+vals[0][1])*EV:.3f} eV")
print(f"exact Ex/2Z = {-Jii/2*EV:.3f} eV, 5/24 hartree = {Jii/3*EV:.3f} eV")
jl, vl = delta_lr(20.)
assert abs(jl-2*MU/sqrt(pi)*(1-2*MU**2/400)) < 5e-6
assert abs(vl+MU/sqrt(pi)-27*MU**2/(8*pi*(6*pi)**(1/3)*20)) < 2e-4
print(f"Z=20: (ii|ii)_LR = {jl*EV:.3f}, <vx_LR> = {vl*EV:.3f}, mu/sqrt(pi) = {MU/sqrt(pi)*EV:.3f} eV")
for Z in (4., 12., 20.):
    z = 1.; s = Z+z
    K = 2/pi*quad(lambda k: Z**3*z**5/pi**2*(32*pi*s)**2*k*k/3/(s*s+k*k)**6, 0, np.inf,
                  epsabs=0, epsrel=1e-10)[0]
    assert abs(K/(28*Z**3*z**5/(3*s**7))-1) < 1e-7
    P = lambda t: 4*Z**3*t*t*np.exp(-2*Z*t)
    V = lambda t: quad(P, 0, min(t, 30/Z))[0]/t+quad(lambda u: P(u)/u, t, t+30/Z)[0]
    J = quad(lambda t: 4*z**5/3*t**4*np.exp(-2*z*t)*V(t), 1e-9, 30, points=[1/Z, 5/Z, 2])[0]
    assert abs(J-(z/2-z**5*(Z/s**5+0.5/s**4))) < 1e-7
    r, w = radial(8.); ni = n1s(Z, r); na = z**5/(3*pi)*r*r*np.exp(-2*z*r)
    bound = (3/(4*pi**2))**(1/3)/3*Z*(3*z/(3*z+Z))**5
    assert abs(-w@(ni*na*lda_x(2*ni)[2])/bound-1) < 1e-6
    assert -w@(ni*na*lda_x(2*ni+2*na)[2]) < bound
    print(f"model Z={Z:.0f} zeta={z:.0f}: 2(ia|ia) = {2*K*EV:.4f}, 2|f| bound = {2*bound*EV:.4f},"
          f" (ii|aa) = {J*EV:.3f} eV")

def atom(sym, Z):
    ex = lambda top: 0.015*2.8**np.arange(int(np.ceil(np.log(top/0.015)/np.log(2.8)))+1)
    es, ep = ex(500*Z*Z), ex(3*Z*Z)
    bas = [[0, [float(e), 1.]] for e in es]+[[1, [float(e), 1.]] for e in ep]
    mol = gto.M(atom=sym+' 0 0 0', basis={sym: bas}, verbose=0)
    n, no, ns = mol.nao, Z//2, len(es)
    eri = mol.intor('int2e', aosym='s8')
    with mol.with_range_coulomb(MU):
        erl = mol.intor('int2e', aosym='s8')
    e4, l4 = ao2mo.restore(1, eri, n), ao2mo.restore(1, erl, n)
    S, dip = mol.intor('int1e_ovlp'), mol.intor('int1e_r')
    hc = mol.intor('int1e_kin')+mol.intor('int1e_nuc')
    sv, su = eigh(S); X = su/np.sqrt(sv)
    g = dft.gen_grid.Grids(mol); g.atom_grid = (150, 26); g.prune = None; g.build()
    ao, w = dft.numint.eval_ao(mol, g.coords), g.weights
    def pys(m, dm=None):
        m._eri = eri; m.conv_tol = 1e-9; m.max_cycle = 150; m.kernel(dm); assert m.converged
        return m
    def ks(xc):
        m = dft.RKS(mol); m.xc = xc; m.grids = g
        return pys(m, hf.make_rdm1())
    hf = pys(scf.RHF(mol))
    def run(csr, clr, corr=True):
        O = hf.mo_coeff[:, :no]; d = lib.diis.DIIS(); d.verbose = 0
        for it in range(100):
            dm = 2*O@O.T; rho = 2*((ao@O)**2).sum(1)
            vj, vk = scf.hf.dot_eri_dm(eri, dm, 1, True, csr != 0)
            F = hc+vj-(0.5*csr*vk if csr else 0)
            v, f = [(1-clr)*q for q in lda_x(rho)[1:]]
            if clr != csr:
                F = F-0.5*(clr-csr)*scf.hf.dot_eri_dm(erl, dm, 1, False, True)[1]
                _, vs, fs = lda_x(rho, MU); v = v+(clr-csr)*vs; f = f+(clr-csr)*fs
            if corr:
                xc = libxc.eval_xc(',VWN', rho, 0, deriv=2); v = v+xc[1][0]; f = f+xc[2][0]
            F = F+ao.T@(ao*(w*v)[:, None])
            err = X.T@(F@dm@S-S@dm@F)@X
            if abs(err).max() < 1e-6:
                break
            O = eigh(d.update(F, err), S)[1][:, :no]
        else:
            raise RuntimeError('SCF not converged')
        e, Cm = eigh(F, S); c, Vv = Cm[:, 0], Cm[:, no:]
        t, tl = np.tensordot(c, e4, (0, 0)), np.tensordot(c, l4, (0, 0))
        M, Ml = np.tensordot(c, t, (0, 0)), np.tensordot(c, tl, (0, 0))
        Kab = Vv.T@np.tensordot(t, c, (1, 0))@Vv
        Jab, Jl = Vv.T@M@Vv, Vv.T@Ml@Vv
        pi_, pv = ao@c, ao@Vv
        fab = pv.T@(pv*(w*f*pi_**2)[:, None])
        om, xv = eigh(np.diag(e[no:]-e[0])+2*Kab+2*fab-csr*Jab-(clr-csr)*Jl)
        dv = np.einsum('p,xpq,qa->xa', c, dip, Vv)
        b = np.argmax(((dv@xv)**2).sum(0) > 1e-12); a = np.argmax((dv**2).sum(0) > 1e-12)
        lam = sqrt(3)/2*w@(abs(pi_)*np.sqrt((pv[:, a:a+3]**2).mean(1)))
        return dict(om=om[b], all=om, x=xv[:, b], e=e, C=Cm, f=f, a=a, ei=e[0], ea=e[no+a],
                    gap=e[no+a]-e[no-1], K=Kab[a, a], fk=fab[a, a], lam=lam, Jii=c@M@c,
                    JiiS=c@(M-Ml)@c, Jia=Jab[a, a], JiaS=(Jab-Jl)[a, a])
    L, SR, LR, GL, HF = run(0, 0), run(C, 0), run(0, C), run(C, C), run(1, 1, False)
    assert L['a'] == 0 and abs(HF['ei']-hf.mo_energy[0]) < 1e-5
    def hole(na, nb, extra_p):     # UHF with the lowest beta orbital empty
        occ = np.zeros((2, n)); occ[0, :na] = 1; occ[1, 1:nb+1] = 1
        m = scf.UHF(mol); m.get_occ = lambda mo_energy=None, mo_coeff=None: occ
        pys(m, np.array([(L['C']*o)@L['C'].T for o in occ]))
        pp = lambda D: np.trace((D@S)[ns:, ns:])
        assert abs(pp(sum(m.make_rdm1()))-pp(hf.make_rdm1())-extra_p) < 1e-4
        return m.e_tot-hf.e_tot
    IP, mix, trip = hole(no, no-1, 0), hole(no, no, 1), hole(no+1, no-1, 1)
    ref = 2*mix-trip
    unit = np.eye(no*(n-no))
    core = lambda m, k: np.asarray(tdscf.TDA(m).gen_vind()[0](unit[:k]))[:, :k]
    pbe = core(ks('pbe,pbe'), 1)[0, 0]
    if sym == 'Be':                # own TDA blocks against PySCF response
        for m, R in ((hf, HF), (ks('lda,vwn'), L)):
            A = core(m, n-no)
            assert abs(np.linalg.eigvalsh((A+A.T)/2)[:8]-R['all'][:8]).max() < 2e-5
    cstar = C*(ref-L['om'])/(SR['om']-L['om'])
    if sym == 'Mg':                # core-valence separation and linearity in c
        O, Vv = L['C'][:, :no], L['C'][:, no:]
        ria = ((ao@O)[:, :, None]*(ao@Vv)[:, None, :]).reshape(len(w), -1)
        A = np.diag((L['e'][None, no:]-L['e'][:no, None]).ravel()) \
            + 2*ao2mo.incore.general(eri, (O, Vv, O, Vv), compact=False) \
            + 2*ria.T@(ria*(w*L['f'])[:, None])
        ev, U = eigh(A); full = ev[np.argmax(abs(L['x']@U[:n-no]))]
        res = run(cstar, 0)['om']-ref
        assert abs(full-L['om'])*EV < 0.1 and abs(res)*EV < 1.0
        print(f"Mg: full TDA - CVS = {(full-L['om'])*EV:.4f} eV; SR at c*: omega - ref = {res*EV:.2f} eV")
    rel = hf.mo_energy[0]-pys(scf.RHF(mol).sfx2c1e(), hf.make_rdm1()).mo_energy[0]
    Zs = Z-5/16; DS = delta*Zs-sum(delta_lr(Zs))
    D, kap = L['ei']-HF['ei'], L['om']-L['ea']+L['ei']
    sS, sL, sG = SR['om']-L['om'], LR['om']-L['om'], GL['om']-L['om']
    assert abs(kap) < 0.05*D and abs(D/(delta*Zs)-1) < 0.15
    assert L['om'] < ref < HF['om'] and pbe < ref and 0 < cstar < 1
    assert abs(SR['om']-ref) < 0.35*abs(L['om']-ref) and abs(sL) < C*2*MU/sqrt(pi)
    assert abs(SR['gap']-L['gap']) < 0.5*abs(GL['gap']-L['gap'])
    assert 0.3 < rel/(Z**4*alpha**2/8) < 1
    if Z > 4:
        assert abs(sS/(C*DS)-1) < 0.15 and abs(sL) < 0.15*sS and sS > 0.8*sG
    en = [('eps_1s LDA', L['ei']), ('eps_1s HF', HF['ei']), ('eps_np LDA', L['ea']),
          ('2(ia|ia) LDA', 2*L['K']), ('2(ia|fxc|ia) LDA', 2*L['fk']), ('(ii|ii)', L['Jii']),
          ('(ii|ii)_SR', L['JiiS']), ('(ii|aa)', L['Jia']), ('(ii|aa)_SR', L['JiaS']),
          ('IP 1s dUHF', IP), ('mixed dUHF', mix), ('triplet dUHF', trip), ('omega ref', ref),
          ('omega LDA', L['om']), ('omega PBE single pole', pbe), ('omega CIS', HF['om']),
          ('omega SR hybrid', SR['om']), ('omega LR hybrid', LR['om']),
          ('omega global hybrid', GL['om']), ('error LDA', L['om']-ref), ('error PBE', pbe-ref),
          ('error SR hybrid', SR['om']-ref), ('Delta', D), ('delta*(Z-5/16)', delta*Zs),
          ('R relaxation', -HF['ei']-IP), ('B binding', IP-ref+L['ea']), ('kappa', kap),
          ('Delta_SR model', DS), ('c*Delta_SR model', C*DS), ('shift SR', sS), ('shift LR', sL),
          ('shift global', sG), ('ns-np gap LDA', L['gap']), ('ns-np gap SR', SR['gap']),
          ('ns-np gap global', GL['gap']), ('X2C lowering eps_1s', rel),
          ('Z^4 alpha^2/8', Z**4*alpha**2/8)]
    out = {'s functions': ns, 'p shells': len(ep), 'int|i||a| (no unit)': L['lam'],
           'c* (no unit)': cstar}
    out.update({k+' (eV)': q*EV for k, q in en})
    return out

T = [atom('Be', 4), atom('Mg', 12), atom('Ca', 20)]
for key in ('error LDA (eV)', 'error PBE (eV)', 'int|i||a| (no unit)', '2(ia|ia) LDA (eV)'):
    assert T[0][key] > T[1][key] > T[2][key]
assert T[0]['shift SR (eV)'] < T[1]['shift SR (eV)'] < T[2]['shift SR (eV)']
print("basis: exponents 0.015*2.8^k /a0^2 to 500Z^2 (s), 3Z^2 (p); columns Be, Mg, Ca")
for key in T[0]:
    print(f"{key:28s}"+"".join(f"{t[key]:11.3f}" for t in T))
print("tests ok")
```

Printed output:

```
mu = 1.00 1/angstrom (mu*a0 = 0.52918), c = 0.75, hartree = 27.2114 eV
1s^2 model: (ii|ii)/Z = 17.007 eV, delta = 0.26762 hartree = 7.282 eV per Z
SLATER  Ex/2Z = -7.294, <vx>/Z = -9.725, deficit/Z = 7.282 eV
B88     Ex/2Z = -8.429, <vx>/Z = -10.684, deficit/Z = 6.323 eV
PBE     Ex/2Z = -8.325, <vx>/Z = -10.610, deficit/Z = 6.398 eV
exact Ex/2Z = -8.504 eV, 5/24 hartree = 5.669 eV
Z=20: (ii|ii)_LR = 16.226, <vx_LR> = -7.971, mu/sqrt(pi) = 8.124 eV
model Z=4 zeta=1: 2(ia|ia) = 0.4161, 2|f| bound = 0.4444, (ii|aa) = 13.549 eV
model Z=12 zeta=1: 2(ia|ia) = 0.0140, 2|f| bound = 0.0295, (ii|aa) = 13.604 eV
model Z=20 zeta=1: 2(ia|ia) = 0.0023, 2|f| bound = 0.0058, (ii|aa) = 13.605 eV
Mg: full TDA - CVS = -0.0029 eV; SR at c*: omega - ref = 0.01 eV
basis: exponents 0.015*2.8^k /a0^2 to 500Z^2 (s), 3Z^2 (p); columns Be, Mg, Ca
s functions                      14.000     16.000     17.000
p shells                          9.000     11.000     12.000
int|i||a| (no unit)               0.177      0.043      0.023
c* (no unit)                      0.811      0.711      0.787
eps_1s LDA (eV)                -104.939  -1250.998  -3916.738
eps_1s HF (eV)                 -128.782  -1334.231  -4064.441
eps_np LDA (eV)                  -2.101     -1.382     -1.459
2(ia|ia) LDA (eV)                 0.488      0.106      0.055
2(ia|fxc|ia) LDA (eV)            -0.255     -0.033     -0.016
(ii|ii) (eV)                     60.601    194.890    329.899
(ii|ii)_SR (eV)                  45.040    178.712    313.675
(ii|aa) (eV)                     11.441      7.940      6.537
(ii|aa)_SR (eV)                   2.225      0.991      0.667
IP 1s dUHF (eV)                 123.223   1308.944   4030.808
mixed dUHF (eV)                 114.795   1303.341   4026.146
triplet dUHF (eV)               114.059   1303.244   4026.107
omega ref (eV)                  115.530   1303.438   4026.185
omega LDA (eV)                  103.040   1249.683   3915.315
omega PBE single pole (eV)      104.394   1255.920   3926.656
omega CIS (eV)                  118.254   1326.052   4057.618
omega SR hybrid (eV)            114.591   1306.385   4020.927
omega LR hybrid (eV)            104.157   1251.987   3918.191
omega global hybrid (eV)        115.230   1308.150   4023.419
error LDA (eV)                  -12.491    -53.756   -110.870
error PBE (eV)                  -11.136    -47.518    -99.529
error SR hybrid (eV)             -0.939      2.946     -5.259
Delta (eV)                       23.843     83.233    147.703
delta*(Z-5/16) (eV)              26.853     85.111    143.369
R relaxation (eV)                 5.558     25.287     33.633
B binding (eV)                    5.593      4.124      3.163
kappa (eV)                        0.202      0.066      0.036
Delta_SR model (eV)              18.538     76.791    135.112
c*Delta_SR model (eV)            13.904     57.593    101.334
shift SR (eV)                    11.551     56.702    105.611
shift LR (eV)                     1.117      2.305      2.876
shift global (eV)                12.190     58.467    108.104
ns-np gap LDA (eV)                3.498      3.394      2.394
ns-np gap SR (eV)                 3.785      3.424      2.395
ns-np gap global (eV)             8.339      6.988      5.270
X2C lowering eps_1s (eV)          0.015      2.306     20.361
Z^4 alpha^2/8 (eV)                0.046      3.756     28.981
tests ok
```
